# Why Unit Flux Does Not Validate Effective-Mass Matching at Tunnel Barriers: a numerical check

```python
"""
Result under test: for electrodes of equal mass, matching psi and psi' (plain rule)
gives R + T = 1, but not the T of the BenDaniel-Duke equation
    -1/2 (psi'/m)' + V psi = E psi,   where psi and psi'/m are continuous.
Single barrier: 1/T = 1 + (s + 1/s)^2 sinh(kappa d)^2 / 4,
    s = kappa m1/(k m2) for the correct rule, s = kappa/k for the plain rule.
m1, m2: electrode and barrier masses (electron masses); V: barrier height;
E: energy from the electrode band bottom; d: thickness; R, T: flux coefficients.
Algebra is in atomic units; inputs and printed values are in eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from scipy.optimize import brentq

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10

# A rule (a, b) makes m^a psi and m^b psi' continuous.
CORRECT = (0.0, -1.0)
PLAIN = (0.0, 0.0)
RESCALED = (-0.5, -0.5)


def scatter(masses, heights, widths, energy, rule):
    """Layer lists include both electrodes; widths lists inner layers only.
    Returns R, T and the current in each inner layer over the transmitted one."""
    a, b = rule
    m = np.asarray(masses, float)
    v = np.asarray(heights, float) / HARTREE
    e = energy / HARTREE
    k_left = np.sqrt(2 * m[0] * (e - v[0]))
    k_right = np.sqrt(2 * m[-1] * (e - v[-1]))
    psi, slope = 1.0 + 0j, 1j * k_right
    j_out = k_right / m[-1]
    currents = []
    for i in range(len(m) - 2, -1, -1):
        psi = psi * (m[i + 1] / m[i]) ** a
        slope = slope * (m[i + 1] / m[i]) ** b
        if i > 0:
            currents.append((np.conj(psi) * slope).imag / m[i] / j_out)
            q = np.sqrt(2 * m[i] * (e - v[i]) + 0j)
            w = widths[i - 1] / BOHR
            c, s = np.cos(q * w), np.sin(q * w)
            psi, slope = c * psi - s / q * slope, q * s * psi + c * slope
    incident = (psi + slope / (1j * k_left)) / 2
    reflected = (psi - slope / (1j * k_left)) / 2
    refl = abs(reflected / incident) ** 2
    trans = j_out / (k_left / m[0]) / abs(incident) ** 2
    return refl, trans, currents[::-1]


def barrier(m1, m2, height, width, energy, rule):
    return scatter([m1, m2, m1], [0, height, 0], [width], energy, rule)


def formula_t(m1, m2, height, width, energy, correct):
    k = np.sqrt(2 * m1 * energy / HARTREE)
    kappa = np.sqrt(2 * m2 * (height - energy) / HARTREE)
    s = kappa / k * (m1 / m2 if correct else 1.0)
    return 1 / (1 + (s + 1 / s) ** 2 * np.sinh(kappa * width / BOHR) ** 2 / 4)


def error_law(m1, m2, height, energy):
    mu = m2 / m1
    top = height - energy + mu * energy
    return (top / (mu * (height - energy) + energy)) ** 2


def grid_t(m1, m2, height, width, energy, n=2000):
    """Flux-form finite differences; no matching rule is supplied."""
    e, v, h = energy / HARTREE, height / HARTREE, width / BOHR / n
    phase = np.exp(2j * np.arcsin(np.sqrt(2 * m1 * e) * h / 2))
    right, here = phase, 1.0 + 0j
    for i in range(n, -1, -1):
        m_plus = m1 if i == n else m2
        m_minus = m1 if i == 0 else m2
        excess = v / 2 - e if i in (0, n) else v - e
        left = here + m_minus * (2 * h * h * excess * here
                                 - (right - here) / m_plus)
        right, here = here, left
    incident = (here - right * phase) / (1 / phase - phase)
    return 1 / abs(incident) ** 2


# Rough typical values for silicon / HfO2 / silicon
m1, m2, V, E, d = 0.92, 0.18, 1.5, 0.10, 20.0
m_side = 0.19
mu = m2 / m1

# Closed formulas against grid solutions of the differential equation
for energy, width in [(E, d), (0.4, 8.0), (1.2, 12.0)]:
    v_eff = energy + mu * (V - energy)
    grid_true = grid_t(m1, m2, V, width, energy)
    grid_plain = grid_t(m1, m1, v_eff, width, energy)
    assert np.isclose(grid_true, formula_t(m1, m2, V, width, energy, True),
                      rtol=1e-4)
    assert np.isclose(grid_plain, formula_t(m1, m2, V, width, energy, False),
                      rtol=1e-4)
    for rule, value in [(CORRECT, grid_true), (PLAIN, grid_plain)]:
        assert np.isclose(barrier(m1, m2, V, width, energy, rule)[1], value,
                          rtol=1e-4)

# Sum rule on random stacks, with equal and unequal electrode masses
rng = np.random.default_rng(4)
for _ in range(200):
    inner = rng.uniform(0.1, 1.5, 3)
    heights = np.r_[0, rng.uniform(0.5, 3.0, 3), -rng.uniform(0, 1)]
    widths = rng.uniform(0.5, 3.0, 3)
    ml, mr = rng.uniform(0.1, 1.5, 2)
    energy = rng.uniform(0.05, 0.45)
    r, t, _j = scatter(np.r_[ml, inner, ml], heights, widths, energy, PLAIN)
    assert abs(r + t - 1) < 1e-9
    r, t, _j = scatter(np.r_[ml, inner, mr], heights, widths, energy, PLAIN)
    assert abs(r + t - 1 - t * (1 - mr / ml)) < 1e-9 * (1 + t)
    r, t, _j = scatter(np.r_[ml, inner, mr], heights, widths, energy, CORRECT)
    assert abs(r + t - 1) < 1e-9

# Error law and the accidental agreement at half the barrier height
for energy in (0.02, 0.1, 0.5, 0.9, 1.4):
    for width in (4.0, 12.0):
        tt = barrier(m1, m2, V, width, energy, CORRECT)[1]
        tp = barrier(m1, m2, V, width, energy, PLAIN)[1]
        assert np.isclose((1 / tt - 1) / (1 / tp - 1),
                          error_law(m1, m2, V, energy), rtol=1e-8)
half_true = barrier(m1, m2, V, d, V / 2, CORRECT)[1]
half_plain = barrier(m1, m2, V, d, V / 2, PLAIN)[1]
assert np.isclose(half_true, half_plain, rtol=1e-9)
low, high = 1e-6 * V, (1 - 1e-6) * V
assert np.isclose(error_law(m1, m2, V, low), 1 / mu**2, rtol=1e-3)
assert np.isclose(error_law(m1, m2, V, high), mu**2, rtol=1e-3)

# Currents inside the barrier, and a locally conserving rule with the plain T
R_true, T_true, j_true = barrier(m1, m2, V, d, E, CORRECT)
R_plain, T_plain, j_plain = barrier(m1, m2, V, d, E, PLAIN)
R_resc, T_resc, j_resc = barrier(m1, m2, V, d, E, RESCALED)
assert np.isclose(j_true[0], 1) and np.isclose(j_resc[0], 1)
assert np.isclose(j_plain[0], m1 / m2)
assert np.isclose(T_resc, T_plain, rtol=1e-9)
assert T_plain / T_true > 2


# Two-band model: first-order equations, both components continuous
def two_band_t(ev_lead, ev_bar, coupling, height, width, energy):
    e, v = energy / HARTREE, height / HARTREE
    g_lead, g_bar = e - ev_lead / HARTREE, e - ev_bar / HARTREE
    k = np.sqrt(e * g_lead) / coupling
    generator = np.array([[0, g_bar], [v - e, 0]]) / coupling
    state = np.array([1, 1j * k * coupling / g_lead])
    state = expm(-generator * width / BOHR) @ state
    incident = (state[0] + state[1] * g_lead / (1j * k * coupling)) / 2
    return 1 / abs(incident) ** 2


for energy in (0.1, 0.4, 1.2):
    P, ev_lead, ev_bar = 0.6, -10.0, -2.5
    mass_lead = (energy - ev_lead) / HARTREE / (2 * P**2)
    mass_bar = (energy - ev_bar) / HARTREE / (2 * P**2)
    t_band = two_band_t(ev_lead, ev_bar, P, V, 10.0, energy)
    t_ok = formula_t(mass_lead, mass_bar, V, 10.0, energy, True)
    t_bad = formula_t(mass_lead, mass_bar, V, 10.0, energy, False)
    assert np.isclose(t_band, t_ok, rtol=1e-8)
    assert abs(t_band / t_bad - 1) > 0.1

# Consequences of the plain rule for a fit
ratio = T_plain / T_true
kappa = np.sqrt(2 * m2 * (V - E) / HARTREE) / BOHR
k_lead = np.sqrt(2 * m1 * E / HARTREE) / BOHR
fit_d = brentq(lambda x: barrier(m1, m2, V, x, E, PLAIN)[1] - T_true, d, 2 * d)
fit_m = brentq(lambda x: barrier(m1, x, V, d, E, PLAIN)[1] - T_true, m2, 0.8)
assert np.isclose(fit_d - d, np.log(ratio) / (2 * kappa), rtol=1e-2)

# Low-bias leakage with a Fermi level E above the band bottom
step = 1.2 / 2000
grid = (np.arange(2000) + 0.5) * step


def supply_integral(lead_mass, correct, kelvin):
    kt = const.k * kelvin / const.e
    fermi = 1 / (np.exp((grid - E) / kt) + 1)
    return np.sum(formula_t(lead_mass, m2, V, d, grid, correct) * fermi) * step


def conductance(valleys, plane_mass, integral):
    """Siemens per square centimetre."""
    pref = const.e**2 * const.m_e / (2 * np.pi**2 * const.hbar**3)
    return valleys * plane_mass * pref * integral * const.e / 1e4


# Landauer sum over in-plane energy against the reduced single integral
kt300 = const.k * 300 / const.e
side = (np.arange(1200) + 0.5) * 0.001
window = (grid[:, None] + side[None, :] - E) / (2 * kt300)
minus_df = 1 / (4 * kt300 * np.cosh(window) ** 2)
double = np.sum(formula_t(m1, m2, V, d, grid, True)[:, None] * minus_df)
double *= step * 0.001
assert np.isclose(double, supply_integral(m1, True, 300), rtol=1e-3)

bias = 0.010
G, G_all = {}, {}
for temp in (300, 358):
    for correct in (True, False):
        two = conductance(2, m_side, supply_integral(m1, correct, temp))
        four = conductance(4, np.sqrt(m1 * m_side),
                           supply_integral(m_side, correct, temp))
        G[temp, correct], G_all[temp, correct] = two, two + four

# Sizes of neglected effects
m_dos = (m1 * m_side**2) ** (1 / 3)
density = 6 * (2 * m_dos * E / HARTREE) ** 1.5 / (3 * np.pi**2)
density /= (BOHR * 1e-8) ** 3
oxide_m, oxide_v, oxide_d = 0.5, 3.1, 5.0
stack = ([m1, oxide_m, m2, oxide_m, m1], [0, oxide_v, V, oxide_v, 0],
         [oxide_d, d, oxide_d])
stack_true = scatter(*stack, E, CORRECT)[1]
stack_plain = scatter(*stack, E, PLAIN)[1]
drop, slices = 0.5, 300
ramp = V - drop * (np.arange(slices) + 0.5) / slices
tilted = (np.r_[m1, np.full(slices, m2), m1], np.r_[0, ramp, -drop],
          np.full(slices, d / slices))
tilt_true = scatter(*tilted, E, CORRECT)[1]
tilt_r, tilt_plain, _j = scatter(*tilted, E, PLAIN)
assert abs(tilt_r + tilt_plain - 1) < 1e-9
field = drop / (d * 1e-8) / 1e6
breakdown = 5.0
gap = 5.8
m_np = m2 * (1 - (V - E) / gap)
np_true = barrier(m1, m_np, V, d, E, CORRECT)[1]
np_plain = barrier(m1, m_np, V, d, E, PLAIN)[1]
shift = E * (m_side / m2 - 1)
shift_true = barrier(m1, m2, V + shift, d, E, CORRECT)[1]
k_valley = 0.85 * 2 * np.pi / 5.43
suppression = np.exp(-2 * d * (np.hypot(kappa, k_valley) - kappa))

thin_r, thin_t, _j = barrier(m1, m2, V, 5.0, E, PLAIN)
thin_rc, thin_tc, _j = barrier(m1, m2, V, 5.0, E, CORRECT)
uneq_r, uneq_t, _j = scatter([m1, m2, m_side], [0, V, 0], [5.0], E, PLAIN)

print(f"masses m1, m2 (electron masses): {m1}, {m2}; m2/m1 = {mu:.4f}")
print(f"V = {V} eV, E = {E} eV, d = {d} angstrom = {d/10} nm")
print(f"k, kappa (1/angstrom): {k_lead:.4f}, {kappa:.4f}")
print(f"V_eff of equivalent uniform-mass problem: {E + mu*(V-E):.4f} eV")
print(f"s correct, s plain: {kappa*m1/(k_lead*m2):.3f}, {kappa/k_lead:.3f}")
print(f"T correct: {T_true:.4e}; T plain: {T_plain:.4e}")
print(f"T plain / T correct: {ratio:.3f}")
print(f"error law, opaque limit: {error_law(m1, m2, V, E):.3f}")
print(f"|R+T-1| plain below 1e-12: {abs(R_plain+T_plain-1) < 1e-12}")
print(f"limits of error law, E->0 and E->V: {1/mu**2:.2f}, {mu**2:.4f}")
print(f"5 angstrom, plain: R={thin_r:.5f} T={thin_t:.5f} sum={thin_r+thin_t:.5f}")
print(f"5 angstrom, correct: R={thin_rc:.5f} T={thin_tc:.5f}"
      f" sum={thin_rc+thin_tc:.5f}")
print(f"5 angstrom, plain, right mass {m_side}: R={uneq_r:.5f} T={uneq_t:.5f}"
      f" sum={uneq_r+uneq_t:.5f}")
print(f"barrier/outside current: correct {j_true[0]:.3f}, plain {j_plain[0]:.3f},"
      f" rescaled {j_resc[0]:.3f}")
print(f"T of rescaled rule: {T_resc:.4e}")
print(f"E=V/2={V/2} eV: T correct {half_true:.4e}, plain {half_plain:.4e}")
tc, tp = [barrier(m1, m2, V, d, 1.2, r)[1] for r in (CORRECT, PLAIN)]
print(f"E=1.2 eV: T correct {tc:.4e}, plain {tp:.4e}, ratio {tp/tc:.3f}")
print(f"thickness fitted with plain rule: {fit_d:.2f} angstrom")
print(f"barrier mass fitted with plain rule: {fit_m:.4f} electron masses")
print(f"0 K electron density for Fermi energy E: {density:.2e} cm^-3")
for temp in (300, 358):
    jc, jp = G[temp, True] * bias, G[temp, False] * bias
    print(f"{temp} K, 10 mV, 2 valleys: correct {jc:.3g}, plain {jp:.3g} A/cm2,"
          f" ratio {jp/jc:.2f}")
ja, jb = G_all[300, True] * bias, G_all[300, False] * bias
print(f"300 K, 10 mV, 6 valleys fully counted: correct {ja:.3g},"
      f" plain {jb:.3g} A/cm2, ratio {jb/ja:.2f}")
print(f"side-valley in-plane wave number (rough): {k_valley:.3f} 1/angstrom")
print(f"side-valley suppression if conserved unfolded (parabolic): {suppression:.1e}")
print(f"SiO2 layers (rough): mass {oxide_m}, {oxide_v} eV, {oxide_d} angstrom each")
print(f"with SiO2 layers: T correct {stack_true:.3e}, plain {stack_plain:.3e},"
      f" ratio {stack_plain/stack_true:.2f}")
print(f"oxide drop {drop} V: field {field:.2f} MV/cm;"
      f" rough breakdown {breakdown} MV/cm")
print(f"with this field: T correct {tilt_true:.3e}, plain {tilt_plain:.3e},"
      f" ratio {tilt_plain/tilt_true:.2f}")
print(f"HfO2 gap (rough) {gap} eV; nonparabolic barrier mass {m_np:.4f}")
print(f"nonparabolic: T correct {np_true:.3e}, plain {np_plain:.3e},"
      f" ratio {np_plain/np_true:.2f}")
print(f"in-plane energy {E} eV raises barrier by {shift*1000:.2f} meV;"
      f" T factor {shift_true/T_true:.3f}")
print("all good")
```

Running it gives:

```
masses m1, m2 (electron masses): 0.92, 0.18; m2/m1 = 0.1957
V = 1.5 eV, E = 0.1 eV, d = 20.0 angstrom = 2.0 nm
k, kappa (1/angstrom): 0.1554, 0.2572
V_eff of equivalent uniform-mass problem: 0.3739 eV
s correct, s plain: 8.459, 1.655
T correct: 7.4090e-06; T plain: 1.0678e-04
T plain / T correct: 14.412
error law, opaque limit: 14.414
|R+T-1| plain below 1e-12: True
limits of error law, E->0 and E->V: 26.12, 0.0383
5 angstrom, plain: R=0.78080 T=0.21920 sum=1.00000
5 angstrom, correct: R=0.98089 T=0.01911 sum=1.00000
5 angstrom, plain, right mass 0.19: R=0.86373 T=0.65981 sum=1.52355
barrier/outside current: correct 1.000, plain 5.111, rescaled 1.000
T of rescaled rule: 1.0678e-04
E=V/2=0.75 eV: T correct 1.1758e-03, plain 1.1758e-03
E=1.2 eV: T correct 3.3131e-02, plain 6.1476e-03, ratio 0.186
thickness fitted with plain rule: 25.19 angstrom
barrier mass fitted with plain rule: 0.2754 electron masses
0 K electron density for Fermi energy E: 1.57e+20 cm^-3
300 K, 10 mV, 2 valleys: correct 27.3, plain 410 A/cm2, ratio 15.03
358 K, 10 mV, 2 valleys: correct 30.5, plain 436 A/cm2, ratio 14.30
300 K, 10 mV, 6 valleys fully counted: correct 551, plain 986 A/cm2, ratio 1.79
side-valley in-plane wave number (rough): 0.984 1/angstrom
side-valley suppression if conserved unfolded (parabolic): 6.4e-14
SiO2 layers (rough): mass 0.5, 3.1 eV, 5.0 angstrom each
with SiO2 layers: T correct 3.350e-11, plain 7.183e-11, ratio 2.14
oxide drop 0.5 V: field 2.50 MV/cm; rough breakdown 5.0 MV/cm
with this field: T correct 5.378e-05, plain 2.760e-04, ratio 5.13
HfO2 gap (rough) 5.8 eV; nonparabolic barrier mass 0.1366
nonparabolic: T correct 2.134e-05, plain 4.507e-04, ratio 21.12
in-plane energy 0.1 eV raises barrier by 5.56 meV; T factor 0.976
all good
```
